\section*{Spherical Dirac dot with an infinite-gap wall: solution key}

\textbf{Problem.} A two-band dot of radius $R$ is described by an isotropic Dirac Hamiltonian. It is surrounded by a barrier whose band edges lie at $\pm W$ about the common midgap energy, with $W\to+\infty$. Find the levels of total angular momentum $1/2$ whose upper envelope is $s$-like, determine when a level lies in the gap of an inverted dot, and evaluate the result for a SnTe dot.

\subsection*{Premises and conventions}

The envelope has two two-component parts, one for each band-edge doublet. With $\mathbf k=-i\nabla$, Pauli matrices $\boldsymbol\sigma$ acting within a doublet and $\tau_i$ acting between the doublets,
\begin{equation}
H=\Delta(r)\,\tau_z+\hbar v\,\tau_x\,\boldsymbol\sigma\cdot\mathbf k ,\qquad
\Delta(r)=\begin{cases}E_g/2, & r<R\\ W, & r>R.\end{cases}
\label{H}
\end{equation}
The velocity $v>0$ is the same on both sides, and far-band terms, quadratic in $\mathbf k$, are left out. Energies are measured from midgap. The gap $E_g$ carries a sign: it is positive if the dot has the band order of the barrier and negative if the order is inverted. Dimensionless quantities are
\begin{equation}
M=\frac{E_gR}{2\hbar v},\qquad \varepsilon=\frac{ER}{\hbar v},\qquad x=kR,\qquad x^2=\varepsilon^2-M^2 .
\label{dim}
\end{equation}

\subsection*{(a) Radial equations}

Let $\chi$ be a constant spinor, $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$, and
\begin{equation}
\psi=\begin{pmatrix} f(r)\,\chi\\ i\,g(r)\,\sigma_r\chi\end{pmatrix}.
\label{ansatz}
\end{equation}
The gradient of $f$ is radial, so $\boldsymbol\sigma\cdot\nabla(f\chi)=f'\sigma_r\chi$. The field $g\hat{\mathbf r}$ has zero curl and divergence $g'+2g/r$, so $\boldsymbol\sigma\cdot\nabla(g\sigma_r\chi)=(g'+2g/r)\chi$. Inserting both in $H\psi=E\psi$ gives
\begin{equation}
\hbar v f'=-(E+\Delta)\,g,\qquad
\hbar v\left(g'+\frac{2g}{r}\right)=(E-\Delta)\,f .
\label{radial}
\end{equation}

\subsection*{(b) The boundary condition}

Suppose that $f(R)=g(R)=0$. Equations \eqref{radial} are linear, homogeneous and of first order, with continuous coefficients on $0<r\le R$. By the uniqueness theorem $f$ and $g$ then vanish throughout the dot. Both components therefore cannot vanish at the wall, and the condition has to be derived from the barrier.

For finite $W>|E|$, apply $d/dr+2/r$ to the first of equations \eqref{radial} and use the second. Outside the dot this gives
\begin{equation}
f''+\frac{2}{r}f'=q^2f,\qquad \hbar v q=\sqrt{W^2-E^2}.
\end{equation}
The decaying solution is $f=B\,e^{-qr}/r$, for which $f'=-(q+1/r)f$. The first of equations \eqref{radial} then yields
\begin{equation}
\frac{g(R)}{f(R)}=\frac{\sqrt{W^2-E^2}+\hbar v/R}{E+W}\;\longrightarrow\;1\qquad (W\to+\infty).
\label{ratio}
\end{equation}
At finite $W$ the coefficients in \eqref{radial} are bounded near $R$, so $f$ and $g$ are continuous there. In the limit the inner solution obeys
\begin{equation}
f(R)=g(R).
\label{bc}
\end{equation}

\subsection*{(c) The level equation}

Inside the dot the same elimination gives $f''+2f'/r=-k^2f$ with $(\hbar vk)^2=E^2-E_g^2/4$. A solution with $f\sim1/r$ at the centre would require $g\sim1/r^2$, which is not square integrable. For $E=-E_g/2$ the first of equations \eqref{radial} makes $f$ constant. What remains is
\begin{equation}
f=A\,j_0(kr),\qquad g=A\,\frac{E-E_g/2}{\hbar vk}\,j_1(kr),
\label{inside}
\end{equation}
where $j_0(u)=\sin u/u$ and $j_1(u)=\sin u/u^2-\cos u/u$. The form of $g$ follows from $j_1'+2j_1/u=j_0$; a further term $C/r^2$ in $g$ is excluded by square integrability. At $k=0$ the limit $j_1(kr)/k\to r/3$ is understood.

Condition \eqref{bc} becomes
\begin{equation}
j_0(x)=(\varepsilon-M)\,\frac{j_1(x)}{x}.
\label{level}
\end{equation}
Multiply by $\varepsilon+M$ and use $(\varepsilon-M)(\varepsilon+M)=x^2$:
\begin{equation}
(\varepsilon+M)\frac{\sin x}{x}=\frac{\sin x}{x}-\cos x .
\end{equation}
For positive energy, $\varepsilon=\sqrt{x^2+M^2}$, this is
\begin{equation}
\boxed{\;\tan x=\frac{x}{1-M-\sqrt{x^2+M^2}}\,,\qquad E=\frac{\hbar v}{R}\sqrt{x^2+M^2}\;}
\label{result}
\end{equation}
If the denominator vanishes, the equation is read as $\cos x=0$. The multiplication by $\varepsilon+M$ adds the root $x=0$ for $M<0$. That root is accepted only if it also satisfies \eqref{level}.

\subsection*{(d) Position of the lowest positive level}

Write $z=x^2$. For $z<\pi^2$ one has $j_0(x)>0$, so \eqref{level} is equivalent to
\begin{equation}
(\varepsilon-M)\,S(z)=1,\qquad
S(z)=\frac{1-x\cot x}{x^2}=\sum_{n=1}^{\infty}\frac{2}{n^2\pi^2-z},\qquad z=\varepsilon^2-M^2 .
\label{S}
\end{equation}
The sum is the partial-fraction expansion of the cotangent. Each term is positive and increases with $z$, so $S$ does too. Moreover $S(0)=1/3$, and $S\to\infty$ as $z\to\pi^2$.

\emph{Case $M\ge0$.} A positive-energy root needs $\varepsilon>M$, hence $z>0$. As $\varepsilon$ rises from $M$ to $\sqrt{M^2+\pi^2}$, the left side of \eqref{S} rises strictly from $0$ to infinity. There is one root with $0<x<\pi$. At fixed $x$ the factor $\sqrt{x^2+M^2}-M$ decreases with $M$, so $x$ must grow with $M$. At $M=0$ equation \eqref{result} reads $\tan x=x/(1-x)$, with root $x=2.04$. For large $M$,
\begin{equation}
\sqrt{x^2+M^2}-M=\frac{x^2}{\sqrt{x^2+M^2}+M}<\frac{\pi^2}{2M}\to0 ,
\end{equation}
so $S$ must diverge and $x\to\pi$.

\emph{Case $M=-m<0$.} Now $\varepsilon-M=\varepsilon+m$ is positive, and the left side of \eqref{S} increases strictly with $\varepsilon>0$. At $\varepsilon=0$ it equals
\begin{equation}
m\,S(-m^2)=\coth m-\frac1m<1 ,
\label{langevin}
\end{equation}
because $\coth m-1=2/(e^{2m}-1)$ and $e^{2m}-1>2m$. It diverges at $z=\pi^2$, so again there is one root. At the band edge $\varepsilon=m$ the left side is $2m\,S(0)=2m/3$. The root lies below the edge if this value exceeds 1:
\begin{equation}
0<E<\frac{|E_g|}{2}\quad\Longleftrightarrow\quad M<-\frac32
\quad\Longleftrightarrow\quad R>R_c=\frac{3\hbar v}{|E_g|}.
\label{threshold}
\end{equation}

\subsection*{(e) The in-gap pair}

In the gap $x=iy$ with $y=\sqrt{m^2-\varepsilon^2}>0$, and \eqref{result} continues to
\begin{equation}
\tanh y=\frac{y}{1+m-\varepsilon},\qquad \varepsilon=\sqrt{m^2-y^2}.
\label{ingap}
\end{equation}
The left side of \eqref{S} takes the form
\begin{equation}
(\varepsilon+m)S(-y^2)=\sqrt{\frac{m+\varepsilon}{m-\varepsilon}}\left(\coth y-\frac1y\right).
\label{ingapS}
\end{equation}
For $-m<\varepsilon<0$ both factors are below 1, the second by the inequality in \eqref{langevin}. The ansatz \eqref{ansatz} therefore has no in-gap level at negative energy. For $M>0$ and $|\varepsilon|<M$, $\varepsilon-M$ is negative while $S$ is positive, so a dot with the band order of the barrier has no in-gap level of this form at all.

The matrix $\tau_y$ anticommutes with $\tau_z$ and $\tau_x$, hence with $H$ for every $W$. If $\psi$ has energy $E$, then $\tau_y\psi$ has energy $-E$ and an $s$-like lower envelope. For $M<-3/2$ the sector of total angular momentum $1/2$ thus contains the in-gap pair $\pm E$, each level twofold through the two choices of $\chi$.

For fixed $\varepsilon$ and large $m$, $y=m+O(1/m)$, and \eqref{ingapS} becomes $1+(\varepsilon-1)/m+O(1/m^2)$. For any small $\delta>0$ this is below 1 at $\varepsilon=1-\delta$ and above 1 at $\varepsilon=1+\delta$ once $m$ is large enough. Since the expression increases with $\varepsilon$, the root tends to 1:
\begin{equation}
E\to\frac{\hbar v}{R}\qquad(M\to-\infty).
\end{equation}

With $\kappa=y/R$ the in-gap envelopes are
\begin{equation}
f=A\,\frac{\sinh\kappa r}{\kappa r},\qquad
g=A\,\frac{\varepsilon+m}{y}\left(\frac{\cosh\kappa r}{\kappa r}-\frac{\sinh\kappa r}{(\kappa r)^2}\right).
\end{equation}
Their power series in $r$ have no negative coefficients for $A>0$, so the density $f^2+g^2$ grows from the centre to the wall. Since $g(0)=0$ and $f(R)=g(R)$,
\begin{equation}
\frac{|\psi(R)|^2}{|\psi(0)|^2}=2\left(\frac{\sinh y}{y}\right)^2 .
\label{density}
\end{equation}

\subsection*{(f) Numerical illustration: inverted SnTe dot}

The direct gap of cubic SnTe at $L$ is $0.18$~eV at room temperature (compiled value, Singh 2010). The dot is modelled by one isotropic valley with inverted order, so $E_g=-0.18$~eV. The value $\hbar v=0.33$~eV\,nm is an assumed model parameter, and the radius is set to $R=10$~nm.

\emph{Threshold.} Equation \eqref{threshold} gives $R_c=5.50$~nm. The dot is larger than this, and
\begin{equation}
M=\frac{E_gR}{2\hbar v}=-2.73<-\frac32 ,
\end{equation}
so an in-gap pair exists.

\emph{Level.} The nonzero root of \eqref{ingap} is $y=2.41$, with $\varepsilon=1.28$. Hence
\begin{equation}
E=\frac{\hbar v}{R}\,\varepsilon=42.2\ \text{meV},
\end{equation}
which is below the band edge $|E_g|/2=90.0$~meV. The partner lies at $-E$, and the two levels are $84.4$~meV apart.

\emph{Density.} By \eqref{density} the density at the wall is $10.5$ times that at the centre.

These level energies and the density ratio belong to the model with the assumed $\hbar v$.